# Heat equation from local energy balance: comments in the margin

The line under comment is

$$\rho c\,\frac{\partial T}{\partial t}=\partial_i\!\left(k_{ij}\,\partial_jT\right)+g .$$

Conventions: axes are Cartesian, $\partial_i=\partial/\partial x_i$, and repeated indices are summed. $T$ is absolute temperature, $\rho$ mass density, $c$ specific heat per mass, and $k_{ij}$ the thermal conductivity. The heat flux $q_i$ is energy per area and time, counted positive along $+x_i$. The source $g$ is energy supplied per volume and time. Stress $\sigma_{ij}$ is positive in tension, and a dot means the time derivative at fixed position label.

## 1. Beside "take a fixed volume"

*Fixed in what sense, if the solid expands?*

Each point of the solid is labelled by its position $x$ in an undeformed reference state. The region $V$ is a fixed set of labels, so it holds the same piece of lattice at all times. No convective term arises, and $\rho$, the mass per reference volume, does not depend on time.

The strains and rotations are taken as small and kept to first order. Areas, normals and stresses may then be written in the reference state.

## 2. Beside "energy is conserved"

*Which energies enter the account?*

Let $u$ be the internal energy per mass, $v_i$ the velocity of the lattice and $n_i$ the outward unit normal. Energy enters $V$ by conduction, by the source and by the work of surface tractions:

$$\frac{d}{dt}\int_V\rho u\,dV=-\oint q_in_i\,dA+\int_V g\,dV+\oint\sigma_{ij}n_jv_i\,dA. \tag{1}$$

The first term on the right carries a minus sign because $q_in_i>0$ means energy leaving. Kinetic energy and body forces are left out as a premise, so the solid is in mechanical equilibrium at each instant: $\partial_j\sigma_{ij}=0$.

For Joule heating the source follows from the force on the carriers. With carrier density $N$, charge $e_c$ and mean drift velocity $w_i$, the field $E_i$ does work at the rate $Ne_cE_iw_i=J_iE_i$ per volume, where $J_i=Ne_cw_i$ is the current density. The current is taken as steady and the thermoelectric coefficients as zero, so that the current carries no heat of its own and $g=J_iE_i$. In a conductor of uniform resistivity $r$ with uniform $J$, this is $g=rJ^2$, the same at every point.

## 3. Beside "by the divergence theorem"

*How does a statement about volumes become one about points?*

Let $q_i$, $\sigma_{ij}$ and $v_i$ be continuously differentiable in $V$. The divergence theorem turns the conduction term into $-\int_V\partial_iq_i\,dV$. The traction term becomes the integral of

$$\partial_j(\sigma_{ij}v_i)=v_i\,\partial_j\sigma_{ij}+\sigma_{ij}\,\partial_jv_i=\sigma_{ij}\dot\varepsilon_{ij}.$$

The first part vanishes by equilibrium. In the second, the symmetry of $\sigma_{ij}$ selects the symmetric part of $\partial_jv_i$, which is the strain rate $\dot\varepsilon_{ij}$. Since $V$ is fixed, the time derivative passes under the integral, and (1) reads

$$\int_V\left(\rho\dot u+\partial_iq_i-g-\sigma_{ij}\dot\varepsilon_{ij}\right)dV=0 .$$

This holds for every region $V$ inside the solid. Suppose the bracket is continuous and positive at some point. It is then positive throughout a small ball around that point, and its integral over the ball is positive, which contradicts the equation. A negative value is excluded in the same way. Hence at every point

$$\rho\dot u=\sigma_{ij}\dot\varepsilon_{ij}-\partial_iq_i+g. \tag{2}$$

## 4. Beside "the flux is continuous at an interface"

*What replaces (2) where the material changes abruptly?*

Apply (1) to a flat box that encloses a piece of the interface, and let its thickness go to zero. With $\rho\dot u$ and $g$ bounded, the volume terms vanish. At a bonded interface the velocity is continuous, and equilibrium of the box makes the traction continuous, so the works on the two faces cancel. The conduction term remains, and the normal component $q_in_i$ is equal on both sides if the interface itself holds no source.

## 5. Beside "the energy density is $\rho cT$"

*Why should internal energy be replaced by temperature times one constant?*

Such a replacement is not needed. What is needed is the relation between rates. Assume local equilibrium and elastic deformation, so that the entropy per mass $s$ obeys

$$\rho\,du=\rho T\,ds+\sigma_{ij}\,d\varepsilon_{ij}. \tag{3}$$

Inserted in (2), this removes the work term:

$$\rho T\dot s=-\partial_iq_i+g. \tag{4}$$

Now regard $s$ as a function of $T$ and strain. The free energy per mass $f=u-Ts$ has $\rho\,df=-\rho s\,dT+\sigma_{ij}\,d\varepsilon_{ij}$. Equality of its mixed second derivatives gives

$$\rho\left(\frac{\partial s}{\partial\varepsilon_{ij}}\right)_T=-\left(\frac{\partial\sigma_{ij}}{\partial T}\right)_\varepsilon\equiv\beta_{ij}.$$

With $c_\varepsilon=T(\partial s/\partial T)_\varepsilon$, the specific heat at constant strain, (4) becomes

$$\rho c_\varepsilon\dot T+T\beta_{ij}\dot\varepsilon_{ij}=-\partial_iq_i+g. \tag{5}$$

## 6. Beside the letter $c$

*Is it the specific heat at constant pressure or at constant volume?*

**Clamped at every point.** Here $\dot\varepsilon_{ij}=0$, and (5) contains $c_\varepsilon$.

**Constant stress at every point.** Let $C_{ijkl}$ be the isothermal elastic constants and $\alpha_{ij}=(\partial\varepsilon_{ij}/\partial T)_\sigma$ the expansion tensor. The stress changes by $d\sigma_{ij}=C_{ijkl}\,d\varepsilon_{kl}-\beta_{ij}\,dT$. Setting this to zero gives $\beta_{ij}=C_{ijkl}\alpha_{kl}$. With $\dot\varepsilon_{ij}=\alpha_{ij}\dot T$, the left side of (5) is $\rho c_\sigma\dot T$, where

$$\rho c_\sigma=\rho c_\varepsilon+T\alpha_{ij}C_{ijkl}\alpha_{kl}. \tag{6}$$

The added term is not negative, because the elastic energy of a stable solid is positive for any nonzero strain. If the constant stress is a pressure, $\sigma_{ij}=-p\,\delta_{ij}$, then $c_\sigma$ is $c_p$.

The internal energy itself changes at constant stress by $\rho\dot u=\rho c_\sigma\dot T+\sigma_{ij}\alpha_{ij}\dot T$, as (3) shows. The last term is the work of the tractions, and it cancels against the same term in (2). This is how $c_p$ comes to stand in an energy balance although $\rho\dot u$ need not equal $\rho c_p\dot T$.

If neither strain nor stress is held constant, (5) keeps its strain rate. It reduces to the form $\rho c\dot T$ whenever the constraints tie $\dot\varepsilon_{ij}$ to the local $\dot T$.

## 7. Beside "for a thin plate, use $c_p$"

*What does a layer bonded to a rigid base require?*

Take a cubic crystal layer, $0<z<L$, with faces normal to a cube axis. Its lower face is bonded to a rigid base, its upper face is free of traction, and $T$ depends on $z$ and $t$. The layer is free of stress at the uniform temperature $T_0$. Edges are excluded by treating the layer as laterally unbounded.

In a cubic crystal $\alpha_{ij}=\alpha\,\delta_{ij}$. With the constants $C_{11}$ and $C_{12}$ it follows that $\beta_{ij}=\beta\,\delta_{ij}$ with $\beta=(C_{11}+2C_{12})\alpha$.

Try a displacement along $z$ that depends on $z$ and $t$. Then $\varepsilon_{zz}$ is the sole strain, the shear stresses vanish, and equilibrium demands $\partial_z\sigma_{zz}=0$. The free upper face sets the constant to zero:

$$\sigma_{zz}=C_{11}\varepsilon_{zz}-\beta(T-T_0)=0 .$$

The in-plane stresses depend on $z$ and not on $x$ or $y$, so in-plane equilibrium holds too. With $C_{11}$ and $\beta$ constant over the temperature range, $\dot\varepsilon_{zz}=\beta\dot T/C_{11}$. The left side of (5) becomes $\rho c_b\dot T$ with

$$\rho c_b=\rho c_\varepsilon+\frac{T\beta^2}{C_{11}} .$$

For the cubic crystal (6) reads $\rho c_\sigma=\rho c_\varepsilon+3T\alpha\beta$. Subtraction gives

$$\rho c_b=\rho c_\sigma-2T\alpha\beta\left(1-\frac{C_{12}}{C_{11}}\right). \tag{7}$$

For $C_{11}>C_{12}>0$ and $\alpha\neq0$, the value $c_b$ lies between $c_\varepsilon$ and $c_\sigma$. The bonded layer thus obeys a heat equation of the usual form, with a specific heat of its own.

Below, $c$ stands for $c_\varepsilon$, $c_\sigma$ or $c_b$, according to the constraint.

## 8. Beside "insert Fourier's law"

*Where do the sign and the position of $k_{ij}$ come from?*

Fourier's law is a premise about the material: the flux is linear in the local temperature gradient,

$$q_i=-k_{ij}\,\partial_jT. \tag{8}$$

Divide (4) by $T$ and separate a divergence:

$$\rho\dot s+\partial_i\!\left(\frac{q_i}{T}\right)=q_i\,\partial_i\frac1T+\frac gT=\frac{k_{ij}\,\partial_iT\,\partial_jT}{T^2}+\frac gT .$$

The right side without $g$ is the entropy produced by conduction. The second law requires that it not be negative for any gradient, so $k_{ij}p_ip_j\ge0$ for every vector $p_i$. With the minus sign in (8), heat therefore has no component up the temperature gradient.

With (8) the balance becomes

$$\rho c\,\dot T=\partial_i\!\left(k_{ij}\,\partial_jT\right)+g. \tag{9}$$

The conductivity stands inside the outer derivative because the divergence acts on the flux. Written out,

$$\partial_i(k_{ij}\partial_jT)=k_{ij}\,\partial_i\partial_jT+(\partial_ik_{ij})\,\partial_jT .$$

The second term vanishes for uniform $k_{ij}$. The first then contains just the symmetric part of $k_{ij}$, since $\partial_i\partial_jT$ is symmetric.

## 9. Beside "for constant $k$"

*Constant in position, in direction, or in temperature?*

All three are needed. If $k_{ij}=k(T)\,\delta_{ij}$ in a homogeneous solid, the chain rule gives

$$\partial_i\!\left(k\,\partial_iT\right)=k\,\nabla^2T+\frac{dk}{dT}\,(\partial_iT)(\partial_iT),$$

and the last term is absent if $k$ does not depend on $T$.

Isotropy can follow from crystal symmetry. A quarter turn about $z$ sends $x\to y$ and $y\to-x$. Invariance of $k_{ij}$ requires $k_{xx}=k_{yy}$, and also $k_{xz}=k_{yz}$ together with $k_{yz}=-k_{xz}$, so both of these vanish. The same turn gives $k_{zx}=k_{zy}=0$. A quarter turn about $x$ gives $k_{yy}=k_{zz}$ and removes $k_{xy}$ and $k_{yx}$. A crystal with these two symmetries has $k_{ij}=k\,\delta_{ij}$.

For $k>0$ and $\rho c>0$, both constant, division of (9) by $\rho c$ yields

$$\frac{\partial T}{\partial t}=a\,\nabla^2T+\frac{g}{\rho c},\qquad a=\frac{k}{\rho c}. \tag{10}$$

In (7) the factor $T$ is replaced by $T_0$ to make $\rho c_b$ constant. This is the linearisation about $T_0$.

## 10. Beside "hence time scales as $L^2/a$"

*Does this follow from the differential equation alone?*

Let $L$ be a length of the body and $g$ a uniform constant. Define

$$\xi_i=\frac{x_i}{L},\qquad \mathrm{Fo}=\frac{at}{L^2},\qquad T=T_0+\frac{gL^2}{k}\,\theta .$$

A time derivative brings a factor $a/L^2$, and two space derivatives bring $1/L^2$. Equation (10) turns into

$$\frac{gL^2}{k}\frac{a}{L^2}\frac{\partial\theta}{\partial\mathrm{Fo}}=a\,\frac{gL^2}{k}\frac1{L^2}\nabla_\xi^2\theta+\frac g{\rho c}.$$

Each prefactor equals $g/(\rho c)$, because $a/k=1/(\rho c)$. Therefore

$$\frac{\partial\theta}{\partial\mathrm{Fo}}=\nabla_\xi^2\theta+1. \tag{11}$$

No parameter is left in the equation, but the initial and boundary conditions may still bring one in. A surface law $-k\,\partial_nT=h(T-T_0)$ becomes $-\partial_\nu\theta=(hL/k)\,\theta$, where $\partial_\nu$ is the normal derivative in $\xi$, and it adds the number $hL/k$. A source modulated at angular frequency $\omega$ adds $\omega L^2/a$. If the shape and the source, initial and boundary conditions, written in $\theta$, $\xi_i$ and Fo, are the same for two bodies, their $\theta$ agree at equal $\xi_i$ and equal Fo.

## 11. Beside "the plate warms up in a time of order $L^2/a$"

*Which solution gives the factor?*

Let the layer of comment 7 start at $T_0$, with its lower face held at $T_0$ and its upper face insulated. At $t=0$ the uniform source is switched on. With $\xi=z/L$, the conditions for (11) are

$$\theta(0,\mathrm{Fo})=0,\qquad \partial_\xi\theta(1,\mathrm{Fo})=0,\qquad\theta(\xi,0)=0 .$$

The steady part satisfies $\theta_s''=-1$. Two integrations with the boundary conditions give $\theta_s=\xi-\xi^2/2$.

The remainder $\theta_s-\theta$ obeys the equation without source and starts from $\theta_s$. Separation of variables gives the modes $\sin(\lambda_n\xi)\,e^{-\lambda_n^2\mathrm{Fo}}$. The condition at $\xi=1$ requires $\cos\lambda_n=0$, so $\lambda_n=(n+\tfrac12)\pi$ with $n=0,1,2,\dots$ These sines form a complete orthogonal set by the Sturm–Liouville theorem, and the integral of $\sin^2(\lambda_n\xi)$ over the layer is $1/2$. Two integrations by parts, whose boundary terms vanish, give the coefficients

$$2\int_0^1\theta_s\sin(\lambda_n\xi)\,d\xi=\frac{2}{\lambda_n^2}\int_0^1\sin(\lambda_n\xi)\,d\xi=\frac{2}{\lambda_n^3}.$$

Hence

$$\theta=\xi-\frac{\xi^2}{2}-\sum_{n=0}^{\infty}\frac{2}{\lambda_n^3}\sin(\lambda_n\xi)\,e^{-\lambda_n^2\mathrm{Fo}}. \tag{12}$$

There is no second solution. The difference $w$ of two solutions obeys $\partial w/\partial\mathrm{Fo}=\partial_\xi^2w$ and starts from zero. Multiplication by $w$ and one integration by parts give

$$\frac{d}{d\mathrm{Fo}}\int_0^1\frac{w^2}{2}\,d\xi=-\int_0^1(\partial_\xi w)^2\,d\xi\le0 ,$$

so $w$ stays zero.

The slowest mode decays with the time constant $\tau=4L^2/(\pi^2a)$. At the upper face $\sin\lambda_n=(-1)^n$, and the rise there is

$$T(L,t)-T_0=\frac{gL^2}{k}\left[\frac12-\sum_{n=0}^{\infty}\frac{2(-1)^n}{\lambda_n^3}\,e^{-\lambda_n^2at/L^2}\right]. \tag{13}$$

Its final value is $gL^2/(2k)$, which does not contain $\rho c$.

The solution also closes the energy account. Integrating (11) over the layer gives $\frac{d}{d\mathrm{Fo}}\int_0^1\theta\,d\xi+\partial_\xi\theta(0,\mathrm{Fo})=1$: storage plus outflow equals supply.

## 12. Beside the worked example: a silicon die with uniform Joule heating

A die of thickness $L=$ 0.5 mm is bonded to a rigid sink at $T_0=$ 293 K, under the conditions of comments 7 and 11. A uniform current parallel to the faces supplies $g=$ 2000 W/cm³ from $t=0$ on.

The compiled values for silicon are $k=$ 130 W/(m K) (Ioffe Institute), $\alpha=$ 2.6 ppm/K (Kaye and Laby Online), $C_{11}=$ 165.64 GPa and $C_{12}=$ 63.94 GPa (both Oses 2018). They are used at $T_0$, with the elastic constants taken as isothermal. The heat capacity per volume at constant stress is an assumed parameter, $\rho c_\sigma=$ 1.6 J/(cm³ K), so the times below are those of a model die.

**Heat capacity.** Equation (7) lowers $\rho c_\sigma$ by 714 J/(m³ K), a fraction 4.46 × 10⁻⁴ of it. The choice between $c_\sigma$ and $c_b$ therefore changes $a$ by less than one part in a thousand.

**Time scale.** The diffusivity is $a=k/(\rho c_b)=$ 81.3 mm²/s. This gives $L^2/a=$ 3.08 ms and $\tau=$ 1.25 ms.

**Temperature.** The upper face finally lies $gL^2/(2k)=$ 1.92 K above the sink. At $t=$ 1 ms the Fourier number is $\mathrm{Fo}=$ 0.325, and (13) gives a rise of 1.03 K, which is a fraction 0.537 of the final one. The final rise is less than a hundredth of $T_0$. In the steady state the sink receives the whole supply, $gL=$ 100 W/cm².